# Why direct transitions can bend silicon–silica photoemission cube-root plots: verification in Python

```python
"""Cube-root internal photoemission plot for silicon into silica.
Result under test: with a fixed barrier PHI the yield per entering photon is
  Y = L [g (w-PHI)^3/6 + S_dir(w)] / [4 B (1 + alpha L)],
and the direct-transition source S_dir makes Y^(1/3) depart from a line
through PHI.  w: photon energy; L: escape depth; g: nondirect strength;
B: barrier above the silicon conduction minimum; alpha: absorption coefficient.
S_dir: partial direct absorption weighted with final energy above PHI.
Silicon bands: local empirical pseudopotential, energies from valence top.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.ndimage import gaussian_filter1d
from scipy.optimize import minimize_scalar

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HBARC = const.hbar * const.c / const.e * 1e10       # eV angstrom
COULOMB = HARTREE * BOHR                            # eV angstrom
LATTICE = 5.43                                      # angstrom
Q = 2 * np.pi / (LATTICE / BOHR)
VOLUME = (LATTICE / BOHR) ** 3 / 4
FORM_RY = {3: -0.2241, 8: 0.0551, 11: 0.0724}
BIN = 0.01                                         # eV
NBINS = 40000


def make_basis(g2max):
    """Reciprocal vectors (units 2 pi/a) and real potential matrix."""
    r = range(-5, 6)
    g = np.array([(i, j, k) for i in r for j in r for k in r
                  if i % 2 == j % 2 == k % 2
                  and i * i + j * j + k * k <= g2max])
    d = g[:, None] - g[None]
    d2 = (d ** 2).sum(-1)
    v = np.zeros(d2.shape)
    for n2, value in FORM_RY.items():
        v += np.where(d2 == n2, value / 2, 0) * np.cos(np.pi / 4 * d.sum(-1))
    return g, v


def solve(k, basis):
    g, v = basis
    q = Q * (np.atleast_2d(k)[:, None] + g[None])
    h = np.repeat(v[None], len(q), axis=0)
    i = np.arange(len(g))
    h[:, i, i] += 0.5 * (q ** 2).sum(-1)
    e, u = np.linalg.eigh(h)
    return e, u, q


def make_mesh(n, radius=9.0):
    """Midpoint mesh in the irreducible wedge; n even; weights per zone."""
    i, j, k = np.meshgrid(*[np.arange(n)] * 3, indexing="ij")
    pts = (np.stack([i, j, k], -1) + 0.5) / n
    keep = ((i >= j) & (j >= k) & (pts.sum(-1) < 1.5)
            & (np.linalg.norm(pts, axis=-1) < radius))
    equal = (i == j).astype(int) + (j == k)
    mult = np.array([6, 3, 1])[equal]
    return pts[keep], mult[keep] / (0.5 * n ** 3)


def direct_spectra(n, basis, phi, nc, sub, radius=9.0):
    """Histograms of eps2 weighted with 1, Ef, [Ef>phi], (Ef-phi)+.
    Bands are linear inside each mesh cell, with slopes from <p>."""
    points, weights = make_mesh(n, radius)
    top = solve([0, 0, 0], basis)[0][0, 3]
    t = ((np.arange(sub) + 0.5) / sub - 0.5) / n * Q
    off = np.stack(np.meshgrid(t, t, t, indexing="ij"), -1).reshape(-1, 3)
    out = np.zeros((4, NBINS))
    lowest = np.inf
    for s in range(0, len(points), 200):
        e, u, q = solve(points[s:s + 200], basis)
        wk = weights[s:s + 200]
        uv, uc = u[:, :, :4], u[:, :, 4:4 + nc]
        p2 = sum((uv.transpose(0, 2, 1) @ (q[:, :, x, None] * uc)) ** 2
                 for x in range(3)) / 3
        slope_v = (uv ** 2).transpose(0, 2, 1) @ q
        slope_c = (uc ** 2).transpose(0, 2, 1) @ q
        ev = (e[:, :4, None] + slope_v @ off.T - top) * HARTREE
        ec = (e[:, 4:4 + nc, None] + slope_c @ off.T - top) * HARTREE
        for a in range(4):
            for b in range(nc):
                gap = ec[:, b] - ev[:, a]
                final = ec[:, b].ravel()
                center = e[:, 4 + b] - e[:, a]
                f = (8 * np.pi ** 2 / VOLUME * p2[:, a, b] / center ** 2
                     * wk / len(off) / (BIN / HARTREE))
                f = np.repeat(f, len(off))
                idx = np.clip((gap.ravel() / BIN).astype(int), 0, NBINS - 1)
                above = final > phi
                if above.any():
                    lowest = min(lowest, gap.ravel()[above].min())
                for m, fac in enumerate((1.0, final, above,
                                         np.maximum(final - phi, 0))):
                    out[m] += np.bincount(idx, f * fac, NBINS)
    return out, lowest


# ---------- barrier and its image-force lowering ----------
BARRIER0, EPS_OX, EPS_SI = 4.25, 2.1, 12.0
FIELD_MV = 2.0
field = FIELD_MV * 0.01                             # V/angstrom
ESCAPE = 10.0                                       # angstrom
beta = (EPS_SI - EPS_OX) / (EPS_SI + EPS_OX)
lowering = np.sqrt(COULOMB * beta * field / EPS_OX)
peak = minimize_scalar(lambda x: COULOMB * beta / (4 * EPS_OX * x) + field * x,
                       bounds=(0.5, 100), method="bounded")
assert abs(peak.fun - lowering) < 1e-6
PHI = BARRIER0 - lowering

# ---------- tests of escape, depth and power laws ----------
cosines = (np.arange(400000) + 0.5) / 200000 - 1
fraction = np.mean((cosines > 0) & (3.3 * cosines ** 2 > 2.8))
assert abs(fraction - 0.5 * (1 - np.sqrt(2.8 / 3.3))) < 1e-5
depth = quad(lambda z: 0.02 * np.exp(-0.02 * z - z / ESCAPE), 0, 400)[0]
assert abs(depth - 0.02 * ESCAPE / (1 + 0.02 * ESCAPE)) < 1e-8
for s in (0.5, 1.0, 2.0):
    num = quad(lambda E: (E - 4.0) * (4.7 - E) ** s, 4.0, 4.7)[0]
    assert abs(num - 0.7 ** (s + 2) / ((s + 1) * (s + 2))) < 1e-8
w_s, phi_s = sp.symbols("w phi", positive=True)
W = sp.Function("W")(w_s)
x_s = w_s - phi_s
Y_s = W * x_s ** 3
rate = sp.diff(W, w_s) / W
tangent = w_s - 3 * Y_s / sp.diff(Y_s, w_s)
assert sp.simplify(tangent - phi_s - x_s ** 2 * rate / (3 + x_s * rate)) == 0

# ---------- tests of the optical matrix elements ----------
basis = make_basis(19)
k0, step = np.array([0.23, 0.11, 0.05]), 3e-4
shift = np.array([step / Q, 0, 0])
e3, u3, q3 = solve([k0 - shift, k0, k0 + shift], basis)
band = 4
px = u3[1].T @ (q3[1, :, 0, None] * u3[1])
others = np.arange(len(px)) != band
curv = 1 + 2 * np.sum(px[band, others] ** 2
                      / (e3[1, band] - e3[1, others]))
assert abs((e3[2, band] - e3[0, band]) / (2 * step) - px[band, band]) < 1e-4
assert abs((e3[2, band] - 2 * e3[1, band] + e3[0, band]) / step ** 2
           - curv) < 2e-3 * max(1, abs(curv))
energy = (np.arange(NBINS) + 0.5) * BIN
full, _ = direct_spectra(8, basis, PHI, len(basis[0]) - 4, 1)
electrons = VOLUME / (2 * np.pi ** 2) * np.sum(energy * full[0]) * BIN \
    / HARTREE ** 2
assert abs(electrons - 8) < 0.3                     # finite mesh and basis

# ---------- band edges and dielectric function ----------
gamma = solve([0, 0, 0], basis)[0][0]
gamma = (gamma - gamma[3]) * HARTREE
line = np.stack([np.linspace(0.7, 1, 61), np.zeros(61), np.zeros(61)], 1)
top = solve([0, 0, 0], basis)[0][0, 3]
cbm = (solve(line, basis)[0][:, 4].min() - top) * HARTREE
B = PHI - cbm
whole, _ = direct_spectra(20, basis, PHI, 8, 3)
whole_small, _ = direct_spectra(14, basis, PHI, 8, 3)
photon = energy[380:480]


def absorption(spectrum):
    low = slice(0, 4000)
    den = energy[low] ** 2 - (photon[:, None] + 0.1j) ** 2
    eps = 1 + 2 / np.pi * BIN * np.sum(spectrum[low] * energy[low] / den, 1)
    index = np.sqrt(eps)
    return index.real, 2 * photon / HBARC * index.imag, eps.imag


n_ref, alpha, eps2 = absorption(whole[0])
alpha_small = absorption(whole_small[0])[1]
wide = gaussian_filter1d(whole[:, :1000], 10, axis=1)
search = (energy[:1000] > 3.0) & (energy[:1000] < 6.0)
peak_eps2 = energy[:1000][search][np.argmax(wide[0][search])]


def at(values, w):
    return float(np.interp(w, photon, values))


mean_final = at((wide[1] / np.maximum(wide[0], 1e-12))[380:480], 4.3)
assert mean_final < PHI - 0.5       # most strong-line electrons lie too low

# ---------- direct source above the barrier ----------
RADIUS = 0.6
pts, _ = make_mesh(14)
outer = pts[np.linalg.norm(pts, axis=1) > RADIUS]
deep = (solve(outer, basis)[0][:, 3].max() - top) * HARTREE
assert deep < -(4.7 - PHI)          # region holds all needed initial states


def source(n, chosen_basis):
    h, first = direct_spectra(n, chosen_basis, PHI, 4, 4, RADIUS)
    h = gaussian_filter1d(h[:, :1000], 3, axis=1)[:, 380:480]
    return photon / (HBARC * n_ref) * h[3], h[2], first


direct, part, first_gap = source(40, basis)
direct_mesh = source(28, basis)[0]
direct_basis = source(28, make_basis(20))[0]
share = at(part / eps2, 4.3)
assert share < 0.2


def cube_root(g, src, absorb):
    x = np.maximum(photon - PHI, 0)
    y = ESCAPE * (g * x ** 3 / 6 + src) / (4 * B * (1 + absorb * ESCAPE))
    return np.cbrt(y)


def fit(curve, lo, hi):
    m = (photon > lo) & (photon < hi)
    slope, const_term = np.polyfit(photon[m], curve[m], 1)
    return slope, -const_term / slope


G0 = 1e-3                                          # 1/(angstrom eV^2)
flat = np.full_like(alpha, at(alpha, 4.0))
root = cube_root(G0, direct, alpha)
root_off = cube_root(G0, 0 * direct, alpha)
root_flat = cube_root(G0, 0 * direct, flat)
assert abs(fit(root_flat, 4.4, 4.7)[1] - PHI) < 1e-6
assert at(root, 4.5) / at(root_off, 4.5) > 1.03
assert abs(fit(root, 4.4, 4.7)[1] - PHI) > 0.02
r28, r28b = (cube_root(G0, d, alpha) for d in (direct_mesh, direct_basis))
mesh_shift = at(r28, 4.5) / at(root, 4.5) - 1
basis_shift = at(r28b, 4.5) / at(r28, 4.5) - 1
assert abs(mesh_shift) < 0.05 and abs(basis_shift) < 0.05

# ---------- neglected effects ----------
drop = field * 3.9 / 11.7 * ESCAPE
f_au = field * BOHR / HARTREE
x_top = np.sqrt(beta / (4 * EPS_OX * f_au))
stiff = beta / (2 * EPS_OX * x_top ** 3)
tunnel = np.sqrt(stiff / 0.5) / (2 * np.pi) * HARTREE
exact_cone = 0.5 * (1 - np.sqrt(B / (B + 0.5)))

print(f"zero-field barrier {BARRIER0:.2f} eV; field {FIELD_MV:.1f} MV/cm")
print(f"optical permittivity oxide {EPS_OX}, silicon {EPS_SI}; beta {beta:.3f}")
print(f"image lowering {lowering:.3f} eV; barrier PHI {PHI:.3f} eV")
print(f"escape depth L {ESCAPE:.0f} angstrom; lattice {LATTICE} angstrom")
print("form factors (Ry):", FORM_RY)
print(f"plane waves {len(basis[0])}; electron count {electrons:.3f} (ideal 8)")
print("Gamma conduction levels (eV):", np.round(gamma[4:8], 3))
print(f"conduction minimum {cbm:.3f} eV; B = {B:.3f} eV")
print(f"eps2 peak {peak_eps2:.2f} eV (Gaussian width 0.10 eV)")
print(f"mean final energy at 4.3 eV photons {mean_final:.2f} eV")
print(f"share of direct absorption above PHI at 4.3 eV {100*share:.2f} %")
print(f"lowest photon energy for direct escape {first_gap:.3f} eV")
print(f"nondirect g {G0:.1e} 1/(angstrom eV^2); source width 0.03 eV")
print("photon eV | alpha 1/A | nondirect eV/A | direct eV/A | root | root off")
for w in (4.0, 4.1, 4.2, 4.3, 4.4, 4.5, 4.6, 4.7):
    print(f"{w:.1f} | {at(alpha, w):.4f} | {G0*(w-PHI)**3/6:.2e} | "
          f"{at(direct, w):.2e} | {at(root, w):.5f} | {at(root_off, w):.5f}")
print("line fits: low window PHI+0.03 to PHI+0.13, high 4.4 to 4.7 eV")
for g in (3e-4, 1e-3, 3e-3, 1e-2):
    c = cube_root(g, direct, alpha)
    s1, t1 = fit(c, PHI + 0.03, PHI + 0.13)
    s2, t2 = fit(c, 4.4, 4.7)
    cross = (s2 * t2 - s1 * t1) / (s2 - s1)
    print(f"g {g:.0e}: thresholds {t1:.3f}, {t2:.3f} eV; "
          f"slopes {s1:.4f}, {s2:.4f} 1/eV; crossing {cross:.3f} eV")
t_off = fit(root_off, 4.4, 4.7)[1]
print(f"direct source off: high-window threshold {t_off:.3f} eV")
print(f"source off, alpha flat: {fit(root_flat, 4.4, 4.7)[1]:.3f} eV")
loss = 100 * (at(root_off, 4.3) / at(root_flat, 4.3) - 1)
print(f"root change at 4.3 eV from changed alpha alone {loss:.2f} %")
print(f"root shift at 4.5 eV, mesh 40 to 28: {100*mesh_shift:.2f} %")
print(f"root shift at 4.5 eV, larger plane-wave set: {100*basis_shift:.2f} %")
alpha_shift = 100 * (at(alpha_small, 4.3) / at(alpha, 4.3) - 1)
print(f"alpha shift at 4.3 eV, mesh 20 to 14: {alpha_shift:.2f} %")
print(f"neglected: silicon potential drop over L (unscreened uniform field) {drop:.3f} eV")
print(f"neglected: tunnelling width (mass 0.5) {tunnel:.3f} eV")
print(f"neglected: thermal energy 300 K {const.k*300/const.e:.3f} eV")
print(f"escape 0.5 eV above PHI: cone {exact_cone:.4f}, linear {0.5/(4*B):.4f}")
print("checks complete")
```

Running it gives:

```
zero-field barrier 4.25 eV; field 2.0 MV/cm
optical permittivity oxide 2.1, silicon 12.0; beta 0.702
image lowering 0.310 eV; barrier PHI 3.940 eV
escape depth L 10 angstrom; lattice 5.43 angstrom
form factors (Ry): {3: -0.2241, 8: 0.0551, 11: 0.0724}
plane waves 89; electron count 7.985 (ideal 8)
Gamma conduction levels (eV): [3.333 3.333 3.333 4.169]
conduction minimum 1.017 eV; B = 2.923 eV
eps2 peak 4.40 eV (Gaussian width 0.10 eV)
mean final energy at 4.3 eV photons 2.44 eV
share of direct absorption above PHI at 4.3 eV 2.55 %
lowest photon energy for direct escape 4.111 eV
nondirect g 1.0e-03 1/(angstrom eV^2); source width 0.03 eV
photon eV | alpha 1/A | nondirect eV/A | direct eV/A | root | root off
4.0 | 0.0086 | 3.66e-08 | 2.68e-11 | 0.00307 | 0.00306
4.1 | 0.0099 | 6.87e-07 | 4.80e-07 | 0.00965 | 0.00811
4.2 | 0.0122 | 2.94e-06 | 1.71e-05 | 0.02478 | 0.01308
4.3 | 0.0155 | 7.80e-06 | 4.50e-05 | 0.03393 | 0.01794
4.4 | 0.0190 | 1.63e-05 | 9.45e-05 | 0.04302 | 0.02269
4.5 | 0.0207 | 2.93e-05 | 1.84e-04 | 0.05327 | 0.02749
4.6 | 0.0205 | 4.80e-05 | 3.30e-04 | 0.06449 | 0.03242
4.7 | 0.0198 | 7.33e-05 | 5.05e-04 | 0.07446 | 0.03740
line fits: low window PHI+0.03 to PHI+0.13, high 4.4 to 4.7 eV
g 3e-04: thresholds 3.946, 4.005 eV; slopes 0.0381, 0.1046 1/eV; crossing 4.040 eV
g 1e-03: thresholds 3.942, 4.000 eV; slopes 0.0527, 0.1070 1/eV; crossing 4.056 eV
g 3e-03: thresholds 3.940, 3.988 eV; slopes 0.0740, 0.1133 1/eV; crossing 4.079 eV
g 1e-02: thresholds 3.940, 3.969 eV; slopes 0.1096, 0.1315 1/eV; crossing 4.114 eV
direct source off: high-window threshold 3.940 eV
source off, alpha flat: 3.940 eV
root change at 4.3 eV from changed alpha alone -2.02 %
root shift at 4.5 eV, mesh 40 to 28: 0.66 %
root shift at 4.5 eV, larger plane-wave set: 3.02 %
alpha shift at 4.3 eV, mesh 20 to 14: 1.08 %
neglected: silicon potential drop over L (unscreened uniform field) 0.067 eV
neglected: tunnelling width (mass 0.5) 0.045 eV
neglected: thermal energy 300 K 0.026 eV
escape 0.5 eV above PHI: cone 0.0380, linear 0.0428
checks complete
```
